# Rydberg scaling laws for polarisability, dipole coupling, C6 and blockade radius: verification in Python

```python
"""
Result under test, for an ns Rydberg state with nondegenerate np neighbours:
  polarisability alpha -> A(D) nu^7, exchange coefficient |C3| -> (2/3) G(D)^2 nu^4,
  van der Waals coefficient C6 -> c(D) nu^11 (pair energy -C6/R^6),
  blockade radius R_b = (|C6|/Omega)^(1/6).
Symbols: nu = n - delta_l effective quantum number, D = delta_s - delta_p,
G(s) = semiclassical radial dipole element divided by nu^2, s = nu_p - nu_s.
Exceptional case D = 1/2: alpha ~ nu^6 and C6 ~ nu^12.
Exact model: Coulomb problem with l replaced by lam = l - delta_l.
Hartree atomic units unless a unit is stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

HARTREE_MHZ = const.value("hartree-hertz relationship") / 1e6
BOHR_UM = const.value("Bohr radius") * 1e6
FIELD_V_CM = const.value("atomic unit of electric field") / 100
LIGHT_SPEED = 1 / const.value("fine-structure constant")


def laguerre_table(count, lam, x):
    """Functions x^(lam+1) exp(-x/2) L_k(x), orthonormal with weight dx/x,
    positive at large x."""
    a = 2 * lam + 1
    table = np.zeros((count, x.size))
    table[0] = np.exp((lam + 1) * np.log(x) - x / 2 - gammaln(a + 1) / 2)
    for k in range(count - 1):
        new = (x - 2 * k - a - 1) * table[k]
        if k > 0:
            new = new - np.sqrt(k * (k + a)) * table[k - 1]
        table[k + 1] = new / np.sqrt((k + 1) * (k + 1 + a))
    return table


def bound_state(n, l, defect, r):
    """Radial function u(r) with integral of u^2 equal to one."""
    nu = n - defect
    return laguerre_table(n - l, l - defect, 2 * r / nu)[-1] / nu


def radial_grid(nu, points=6000):
    """Uniform grid in sqrt(r); returns r and integration weights."""
    y = np.linspace(0, np.sqrt(3 * nu**2 + 30 * nu), points + 1)[1:]
    return y**2, 2 * y * (y[1] - y[0])


def radial_dipole(n_s, n_p, defect_s, defect_p):
    r, w = radial_grid(n_s - defect_s)
    u_s = bound_state(n_s, 0, defect_s, r)
    u_p = bound_state(n_p, 1, defect_p, r)
    return np.sum(w * u_s * r * u_p)


def energy(nu):
    return -0.5 / nu**2


def neighbours(n, defect_s, defect_p, reach=8):
    """Dipole elements and energies above ns of the np states near ns."""
    levels = np.arange(n - reach, n + reach + 1)
    dip = np.array([radial_dipole(n, int(m), defect_s, defect_p) for m in levels])
    return dip, energy(levels - defect_p) - energy(n - defect_s)


def alpha_complete(n, defect_s, defect_p):
    """Static polarisability with the continuum, from a Sturmian expansion."""
    nu, lam = n - defect_s, 1 - defect_p
    r, w = radial_grid(nu)
    u_s = bound_state(n, 0, defect_s, r)
    count = 2 * n + 40
    d = laguerre_table(count, lam, 2 * r / nu) @ (w * r * u_s)
    return 2 / 3 * np.sum(d**2 / ((np.arange(count) + lam + 1) / nu - 1))


def c6_sum(dip, gap):
    return 2 / 3 * np.sum(np.outer(dip**2, dip**2) / (gap[:, None] + gap[None, :]))


nodes, node_weights = np.polynomial.legendre.leggauss(400)
theta = np.pi * (nodes + 1) / 2


def G(s):
    phase = np.multiply.outer(np.asarray(s, float), theta + np.sin(theta))
    return np.cos(phase) @ (node_weights * (1 + np.cos(theta))**2) / 2


shifts = np.arange(-30, 31)


def A_coefficient(D):
    s = shifts + D
    return 2 / 3 * np.sum(G(s)**2 / s)


def c_coefficient(D):
    s = shifts + D
    g2 = G(s)**2
    return 2 / 3 * np.sum(np.outer(g2, g2) / (s[:, None] + s[None, :]))


# ---- model parameters
ds, dp, n0, rabi_mhz = 0.25, 0.05, 60, 1.0
D = ds - dp
nu0 = n0 - ds
omega = rabi_mhz / HARTREE_MHZ

# ---- the model functions solve the radial equation with the stated energies
step = 0.2
r_test = np.arange(400.0, 5000.0, step)
for l, defect in ((0, ds), (1, dp)):
    u = bound_state(n0, l, defect, r_test)
    lam = l - defect
    rr, ww = radial_grid(n0 - defect)
    assert abs(np.sum(ww * bound_state(n0, l, defect, rr)**2) - 1) < 1e-6
    curvature = (u[2:] - 2 * u[1:-1] + u[:-2]) / step**2
    rm = r_test[1:-1]
    h_u = -curvature / 2 + (lam * (lam + 1) / (2 * rm**2) - 1 / rm) * u[1:-1]
    e = energy(n0 - defect)
    assert np.max(abs(h_u - e * u[1:-1])) < 2e-3 * abs(e) * np.max(abs(u))

# ---- hydrogen limits: known dipole element and ground-state polarisability
assert abs(abs(radial_dipole(20, 20, 0, 0)) / (1.5 * 20 * np.sqrt(399)) - 1) < 1e-6
alpha_1s = alpha_complete(1, 0.0, 0.0)
assert abs(alpha_1s - 4.5) < 1e-5

# ---- dipole-dipole interaction from four point charges, and angular factor
r1, r2 = np.array([0.5, 0.3, 0.8]), np.array([-0.4, 0.7, 0.6])
axis = np.array([0, 0, 1000.0])
norm = np.linalg.norm
charges = (1 / norm(axis) + 1 / norm(axis + r2 - r1)
           - 1 / norm(axis + r2) - 1 / norm(axis - r1))
orient = np.array([1.0, 1.0, -2.0])
assert abs(charges * 1000.0**3 / np.sum(orient * r1 * r2) - 1) < 1e-2
angular = quad(lambda c: np.sqrt(3) / 2 * c * c, -1, 1)[0]

# ---- exact model data for several n
ns = np.array([40, 60, 80, 120])
nus = ns - ds
data = {int(n): neighbours(int(n), ds, dp) for n in ns}
alphas = np.array([alpha_complete(int(n), ds, dp) for n in ns])
c3s = np.array([2 * angular**2 * data[int(n)][0][8]**2 for n in ns])
c6s = np.array([c6_sum(*data[int(n)]) for n in ns])
dip0, gap0 = data[n0]
alpha0, c30, c60 = alphas[1], c3s[1], c6s[1]
alpha_bound = 2 / 3 * np.sum(dip0**2 / gap0)
assert abs(alpha_bound / alpha0 - 1) < 5e-3


def limit(values):
    """Extrapolation to infinite nu, quadratic in 1/nu."""
    return np.polyfit(1 / nus, values, 2)[-1]


def exponent(values):
    return np.log(values[3] / values[1]) / np.log(nus[3] / nus[1])


for k in range(-2, 3):
    scaled = np.array([data[int(n)][0][8 + k] for n in ns]) / nus**2
    assert abs(limit(scaled) - G(k + D)) < 0.01
assert abs(G(0.0) - 1.5) < 1e-10
assert abs(abs(G(20.0) / G(40.0)) / 2**(5 / 3) - 1) < 0.03
A0, g0, c0 = A_coefficient(D), float(G(D)), c_coefficient(D)
lim_a, lim_3, lim_6 = limit(alphas / nus**7), limit(c3s / nus**4), limit(c6s / nus**11)
assert abs(lim_a / A0 - 1) < 0.01
assert abs(lim_3 / (2 / 3 * g0**2) - 1) < 0.01
assert abs(lim_6 / c0 - 1) < 0.01
# finite-n exponents differ from their limits by terms of order 1/nu
powers = [exponent(v) for v in (alphas, c3s, c6s)]
for found, expected in zip(powers, (7, 4, 11)):
    assert abs(found - expected) < 0.15

# ---- exceptional case D = 1/2, and the sign change of C6
dp_half = ds - 0.5
ratio_nu = np.log((80 - ds) / (40 - ds))
half_alpha = np.log(alpha_complete(80, ds, dp_half)
                    / alpha_complete(40, ds, dp_half)) / ratio_nu
half_c6 = np.log(c6_sum(*neighbours(80, ds, dp_half))
                 / c6_sum(*neighbours(40, ds, dp_half))) / ratio_nu
assert abs(half_alpha - 6) < 0.25 and abs(half_c6 - 12) < 0.25
assert abs(A_coefficient(0.5)) < 1e-4
D_zero = brentq(c_coefficient, 0.1, 0.45)
assert c6_sum(*neighbours(100, ds, ds - (D_zero - 0.05))) > 0
assert c6_sum(*neighbours(100, ds, ds - (D_zero + 0.05))) < 0

# ---- blockade radius and its validity
rbs = (abs(c6s) / omega)**(1 / 6)
rb = rbs[1]
rb_scaling = (abs(c0) * nu0**11 / omega)**(1 / 6)
assert abs(rb_scaling / rb - 1) < 0.05
near_dip, near_gap = dip0[4:13], gap0[4:13]
defects = np.tile((near_gap[:, None] + near_gap[None, :]).ravel(), 3)


def pair_shift(R):
    """Shift of the state with most ss character, ss-pp couplings only."""
    block = angular**2 * np.outer(near_dip, near_dip).ravel() / R**3
    H = np.diag(np.concatenate(([0.0], defects)))
    H[0, 1:] = H[1:, 0] = np.concatenate([o * block for o in orient])
    values, vectors = np.linalg.eigh(H)
    return values[np.argmax(vectors[0]**2)]


ratio_rb = pair_shift(rb) / (-c60 / rb**6)
assert abs(ratio_rb - 1) < 0.01
pair_defect = 2 * gap0[8]
rc = (np.sqrt(2 / 3) * dip0[8]**2 / abs(pair_defect))**(1 / 3)
ratio_rc = pair_shift(rc) / (-c60 / rc**6)
assert ratio_rc < 0.9
wavelength = LIGHT_SPEED / abs(gap0[8])
assert 4 * nu0**2 < rb and rc < rb < 0.01 * wavelength

# mixing of ns+ns with the close pair (n+1)s+(n-1)s through pp states
up = np.array([radial_dipole(n0 + 1, n0 + k, ds, dp) for k in range(-8, 9)])
down = np.array([radial_dipole(n0 - 1, n0 + k, ds, dp) for k in range(-8, 9)])
mix = np.sqrt(2) * 2 / 3 * np.sum(np.outer(up * dip0, down * dip0)
                                / (gap0[:, None] + gap0[None, :])) / rb**6
close_gap = energy(nu0 + 1) + energy(nu0 - 1) - 2 * energy(nu0)
assert abs(mix / close_gap) < 0.05


def mean_double(v):
    """Long-time mean of double excitation for pair shift v*Omega."""
    w = 1 / np.sqrt(2)
    _, vec = np.linalg.eigh(np.array([[0, w, 0], [w, 0, w], [0, w, v]]))
    return np.sum((vec[0] * vec[2])**2)


assert abs(mean_double(0.0) - 3 / 8) < 1e-10
assert abs(mean_double(-20.0) * 4 * 20**2 - 1) < 0.02

# ---- printed numbers
print(f"delta_s = {ds}, delta_p = {dp}, D = {D:.2f}, n = {n0}, nu = {nu0}")
print(f"Rabi frequency Omega/2pi = {rabi_mhz} MHz = {omega:.4e} hartree")
print(f"hydrogen 1s polarisability check = {alpha_1s:.6f} a.u.")
print("k, s, G(s), exact radial element/nu^2 at n=60:")
for k in range(-2, 3):
    print(f"  {k:2d} {k + D:5.2f} {G(k + D):9.5f} {dip0[8 + k] / nu0**2:9.5f}")
print(f"semiclassical A = {A0:.4f}, extrapolated exact = {lim_a:.4f}")
print(f"semiclassical C3/nu^4 = {2 / 3 * g0**2:.4f}, extrapolated = {lim_3:.4f}")
print(f"semiclassical c = {c0:.4f}, extrapolated exact = {lim_6:.4f}")
print("n, alpha/nu^7, C3/nu^4, C6/nu^11 (a.u.), R_b (micrometre):")
for i, n in enumerate(ns):
    print(f"  {n:3d} {alphas[i] / nus[i]**7:8.4f} {c3s[i] / nus[i]**4:8.4f}"
          f" {c6s[i] / nus[i]**11:8.4f} {rbs[i] * BOHR_UM:8.3f}")
print("exponents in nu from n=60 to 120 (alpha, C3, C6):",
      " ".join(f"{p:.3f}" for p in powers))
print(f"D=1/2, exponents n=40 to 80: alpha {half_alpha:.3f}, C6 {half_c6:.3f}")
print(f"c(D) changes sign at D = {D_zero:.4f}")
print(f"n=60: E(60p)-E(60s) = {gap0[8]:.4e} hartree")
print(f"n=60: radial element 60s-60p = {dip0[8]:.1f} bohr")
print(f"n=60: alpha = {alpha0:.4e} a.u.")
print(f"  = {alpha0 * HARTREE_MHZ / FIELD_V_CM**2:.1f} MHz/(V/cm)^2")
print(f"n=60: alpha from 17 bound p levels = {alpha_bound:.4e} a.u.")
print(f"n=60: |C3| = {c30:.4e} a.u.")
print(f"  = {c30 * HARTREE_MHZ / 1e3 * BOHR_UM**3:.3f} GHz micrometre^3")
print(f"n=60: C6 = {c60:.4e} a.u.")
print(f"  = {c60 * HARTREE_MHZ / 1e3 * BOHR_UM**6:.2f} GHz micrometre^6")
print(f"n=60: R_b = {rb:.4e} bohr = {rb * BOHR_UM:.3f} micrometre")
print(f"R_b from leading scaling law = {rb_scaling * BOHR_UM:.3f} micrometre")
print(f"outer turning point 2 nu^2 = {2 * nu0**2 * BOHR_UM:.3f} micrometre")
print(f"crossover radius R_c = {rc * BOHR_UM:.3f} micrometre")
print(f"pair-matrix shift/(-C6/R^6): at R_b {ratio_rb:.5f}, at R_c {ratio_rc:.3f}")
print(f"reduced 60s-60p wavelength = {wavelength * BOHR_UM:.0f} micrometre")
print(f"gap to 61s+59s pair = {close_gap * HARTREE_MHZ:.1f} MHz")
print(f"coupling to 61s+59s at R_b = {abs(mix) * HARTREE_MHZ:.4f} MHz")
print("R/R_b, mean double excitation, (1/4)(R/R_b)^12:")
for x in (0.6, 0.8, 1.0):
    print(f"  {x:.1f} {mean_double(-x**-6):.6f} {x**12 / 4:.6f}")
print(f"mean double excitation without interaction = {mean_double(0.0):.4f}")
print("success")
```

Output:

```
delta_s = 0.25, delta_p = 0.05, D = 0.20, n = 60, nu = 59.75
Rabi frequency Omega/2pi = 1.0 MHz = 1.5198e-10 hartree
hydrogen 1s polarisability check = 4.500000 a.u.
k, s, G(s), exact radial element/nu^2 at n=60:
  -2 -1.80  -0.16812  -0.16054
  -1 -0.80   0.63478   0.61718
   0  0.20   1.43156   1.44029
   1  1.20   0.07246   0.07886
   2  2.20  -0.03498  -0.03880
semiclassical A = 6.4860, extrapolated exact = 6.4860
semiclassical C3/nu^4 = 1.3662, extrapolated = 1.3662
semiclassical c = 5.0507, extrapolated exact = 5.0749
n, alpha/nu^7, C3/nu^4, C6/nu^11 (a.u.), R_b (micrometre):
   40   6.7039   1.3912   5.5895    2.610
   60   6.6318   1.3830   5.4110    5.480
   80   6.5956   1.3788   5.3216    9.279
  120   6.5592   1.3747   5.2389   19.499
exponents in nu from n=60 to 120 (alpha, C3, C6): 6.984 3.991 10.954
D=1/2, exponents n=40 to 80: alpha 6.000, C6 12.006
c(D) changes sign at D = 0.2916
n=60: E(60p)-E(60s) = 9.3291e-07 hartree
n=60: radial element 60s-60p = 5141.9 bohr
n=60: alpha = 1.8030e+13 a.u.
  = 4486.5 MHz/(V/cm)^2
n=60: alpha from 17 bound p levels = 1.8030e+13 a.u.
n=60: |C3| = 1.7626e+07 a.u.
  = 17.186 GHz micrometre^3
n=60: C6 = 1.8750e+20 a.u.
  = 27.09 GHz micrometre^6
n=60: R_b = 1.0356e+05 bohr = 5.480 micrometre
R_b from leading scaling law = 5.418 micrometre
outer turning point 2 nu^2 = 0.378 micrometre
crossover radius R_c = 1.197 micrometre
pair-matrix shift/(-C6/R^6): at R_b 1.00001, at R_c 0.518
reduced 60s-60p wavelength = 7773 micrometre
gap to 61s+59s pair = -1549.4 MHz
coupling to 61s+59s at R_b = 0.1015 MHz
R/R_b, mean double excitation, (1/4)(R/R_b)^12:
  0.6 0.000546 0.000544
  0.8 0.018483 0.017180
  1.0 0.216216 0.250000
mean double excitation without interaction = 0.3750
success
```
